# The Phillips-Kleinman Operator and the Choice of a Pseudo-Orbital: a program that tests the result

```python
"""
Phillips-Kleinman operator: W(E) = sum_c (E - E_c)|c><c|, with H|c> = E_c|c>.
Result under test: H + W(E) has all core levels at E and leaves all other levels
of H alone. At E = E_v the orbitals v + sum_c a_c c all belong to E_v.
Symbols: c = core orbital, v = valence orbital, a = core admixture,
gap = E_v - E_c, T = kinetic energy, V = H - T, S = basis overlap matrix.
Example: boron atom, spherical Kohn-Sham LDA, core 1s and valence 2s.
Internal units are atomic units; printed energies are in eV, lengths in nm.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft

EV = physical_constants["Hartree energy in eV"][0]
NM = physical_constants["Bohr radius"][0] * 1e9


def boron_basis(n_s, ratio_s, n_p, ratio_p):
    shells = [[0, [0.04 * ratio_s**k, 1.0]] for k in range(n_s)]
    shells += [[1, [0.03 * ratio_p**k, 1.0]] for k in range(n_p)]
    return gto.M(atom="B 0 0 0", basis={"B": shells}, spin=1, verbose=0)


def atom_fock(mol, n_s, filling, xc="lda,vwn", relativistic=False):
    """filling: for each spin, (number of filled s orbitals, p electrons)."""
    mf = dft.UKS(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.xc = xc
    mf.verbose = 0
    mf.grids.atom_grid = {"B": (120, 50)}
    mf.grids.prune = None
    mf.conv_tol = 1e-10
    mf.max_cycle = 100

    def spherical_occupation(mo_energy=None, mo_coeff=None):
        occupation = np.zeros((2, len(mo_energy[0])))
        for spin, (filled_s, p_electrons) in enumerate(filling):
            coeff = np.abs(mo_coeff[spin])
            is_s = coeff[:n_s].sum(axis=0) > coeff[n_s:].sum(axis=0)
            occupation[spin, np.where(is_s)[0][:filled_s]] = 1.0
            occupation[spin, np.where(~is_s)[0][:3]] = p_electrons / 3.0
        return occupation

    mf.get_occ = spherical_occupation
    mf.kernel()
    assert mf.converged
    fock = np.asarray(mf.get_fock())
    assert np.abs(fock[:, :n_s, n_s:]).max() < 1e-7  # s and p do not mix
    return fock


# ---- Several cores: finite-difference hydrogen with analytic core orbitals ----
step = 0.05
x = step * np.arange(1, 1601)
h_matrix = np.diag(1 / step**2 - 1 / x)
h_matrix += np.diag(np.full(len(x) - 1, -0.5 / step**2), 1)
h_matrix += np.diag(np.full(len(x) - 1, -0.5 / step**2), -1)
energy_3s = -1 / 18
for core_u, core_e in ((x * np.exp(-x), -0.5),
                       (x * (1 - x / 2) * np.exp(-x / 2), -0.125)):
    core_u = core_u / np.linalg.norm(core_u)
    h_matrix += (energy_3s - core_e) * np.outer(core_u, core_u)
hydrogen = eigh(h_matrix, eigvals_only=True, subset_by_index=[0, 3])
# tolerance: second-order grid error; the 3s-4s distance is 0.024 hartree
assert np.allclose(hydrogen[:3], energy_3s, atol=2e-3)
assert abs(hydrogen[3] + 1 / 32) < 2e-3

# ---- Boron atom ----
NS = 17
mol = boron_basis(NS, 2.3, 9, 2.5)
neutral = ((2, 0.5), (2, 0.5))
fock = atom_fock(mol, NS, neutral)
F = fock[0, :NS, :NS]
S_full = mol.intor("int1e_ovlp")
S = S_full[:NS, :NS]
T = mol.intor("int1e_kin")[:NS, :NS]
levels, orbitals = eigh(F, S)
E_c, E_v, E_next = levels[:3]
gap = E_v - E_c
E_2p = eigh(fock[0, NS:, NS:], S_full[NS:, NS:], eigvals_only=True)[0]

# radial values and slopes on a logarithmic grid along the z axis
log_r = np.linspace(np.log(1e-5), np.log(40.0), 5000)
r = np.exp(log_r)
points = np.column_stack((0 * r, 0 * r, r))
ao = mol.eval_gto("GTOval_sph_deriv1", points)[:, :, :NS]
weight = 4 * np.pi * r**3 * (log_r[1] - log_r[0])
c, v = orbitals[:, 0].copy(), orbitals[:, 1].copy()
c *= np.sign(ao[0, 0] @ c)
v *= np.sign(ao[0, np.searchsorted(r, 2.0)] @ v)
c_r, v_r = ao[0] @ c, ao[0] @ v
dc_r, dv_r = ao[3] @ c, ao[3] @ v
assert abs(np.sum(weight * v_r**2) - 1) < 1e-5
assert abs(np.sum(weight * v_r * c_r)) < 1e-5


def repulsion(core, energy):
    return (energy - E_c) * np.outer(S @ core, S @ core)


# doubled level, and untouched next level
W = repulsion(c, E_v)
lifted, lifted_orbitals = eigh(F + W, S)
assert np.allclose(lifted[:2], E_v, atol=1e-6)
assert abs(lifted[2] - E_next) < 1e-6

# any solution with a valence part gives v back after removal of the core
pair = lifted_orbitals[:, :2]
returned = pair[:, np.argmax(np.abs(v @ S @ pair))]
projected = returned - c * (c @ S @ returned)
projected /= np.sqrt(projected @ S @ projected)
assert abs(abs(projected @ S @ v) - 1) < 1e-6

# another chosen energy: core goes there, valence level and orbital are fixed
offset = 1.0 / EV
other, other_orbitals = eigh(F + repulsion(c, E_v + offset), S)
assert np.allclose(other[:2], [E_v, E_v + offset], atol=1e-6)
assert abs(c @ S @ other_orbitals[:, 0]) < 1e-4
below = eigh(F + repulsion(c, E_v - offset), S, eigvals_only=True)
assert np.allclose(below[:2], [E_v - offset, E_v], atol=1e-6)

# smoothest admixture, in the sense of least kinetic energy (a cusp can remain):
# closed form against a search with radial quadrature
T_cc, T_vv, T_cv = c @ T @ c, v @ T @ v, c @ T @ v
D = T_cc - T_vv
a_smooth = (D - np.sqrt(D**2 + 4 * T_cv**2)) / (2 * T_cv)


def kinetic_quadrature(a):
    slope, value = dv_r + a * dc_r, v_r + a * c_r
    return 0.5 * np.sum(weight * slope**2) / np.sum(weight * value**2)


search = minimize_scalar(kinetic_quadrature, bounds=(-1, 1), method="bounded",
                         options={"xatol": 1e-8})
assert abs(search.x - a_smooth) < 1e-3

# node removal: Wronskian relation, steady rise of v/c, node counts
a_star = -v_r[0] / c_r[0]
overlap_inside = np.cumsum(weight * v_r * c_r) / (4 * np.pi)
for radius in (0.3, 0.6, 1.0):
    i = np.searchsorted(r, radius)
    left = r[i]**2 * (dv_r[i] * c_r[i] - v_r[i] * dc_r[i])
    right = -2 * gap * (overlap_inside[i]
                        - 0.5 * weight[i] * v_r[i] * c_r[i] / (4 * np.pi))
    # tolerance: finite Gaussian basis, felt pointwise
    assert abs(left / right - 1) < 2e-2
window = (r > 0.1) & (r < 1.5)
assert np.all(np.diff(v_r[window] / c_r[window]) > 0)


def node_count(a):
    values = (v_r + a * c_r)[r < 5.0]
    return int(np.sum(values[1:] * values[:-1] < 0))


assert node_count(0.0) == 1
assert node_count(0.9 * a_star) == 1 and node_count(1.1 * a_star) == 0
crossing = np.where((v_r[1:] * v_r[:-1] < 0) & (r[1:] < 5.0))[0][0]
node_radius = r[crossing]

# outer charge of the normalised smooth pseudo-orbital
core_charge = np.cumsum(weight * c_r**2)
r99 = r[np.searchsorted(core_charge, 0.99)]
outside = r > 2 * r99
outer_v = np.sum((weight * v_r**2)[outside])
smooth_r = v_r + a_smooth * c_r
outer_phi = (np.sum((weight * smooth_r**2)[outside])
             / np.sum(weight * smooth_r**2))
assert abs(outer_phi / outer_v * (1 + a_smooth**2) - 1) < 1e-2

# energy balance for several admixtures
table = []
for a in (0.0, a_star, a_smooth, 1.0):
    phi = v + a * c
    norm = phi @ S @ phi
    residual = (F + W) @ phi - E_v * (S @ phi)
    assert np.sqrt(abs(residual @ np.linalg.solve(S, residual))) < 1e-5
    kinetic = kinetic_quadrature(a)
    potential = phi @ (F - T) @ phi / norm
    repulsive = phi @ W @ phi / norm
    assert abs(norm - 1 - a**2) < 1e-8
    assert abs(repulsive - gap * a**2 / (1 + a**2)) < 1e-6
    assert abs(kinetic + potential + repulsive - E_v) < 1e-3
    table.append((a, norm, kinetic, potential, repulsive))

# wrong core inside the core-valence plane: first-order splitting
sine = 0.01
tilted = np.sqrt(1 - sine**2) * c + sine * v
split = eigh(F + repulsion(tilted, E_v), S, eigvals_only=True)[:2]
assert np.allclose(split, [E_v - gap * sine, E_v + gap * sine], atol=1e-6)

# wrong core taken from ions
ion_results = []
for name, filling in (("B+", ((2, 0), (2, 0))), ("B3+", ((1, 0), (1, 0)))):
    ion_F = atom_fock(mol, NS, filling)[0, :NS, :NS]
    ion_core = eigh(ion_F, S)[1][:, 0]
    pair_levels = eigh(F + repulsion(ion_core, E_v), S, eigvals_only=True)[:2]
    assert pair_levels[0] <= E_v + 1e-7
    ion_results.append((name, abs(ion_core @ S @ v), pair_levels - E_v))

# effects left out of the example, as shifts of the 2s level
def level_2s(fock_spin):
    return eigh(fock_spin[:NS, :NS], S, eigvals_only=True)[1]


shift_rel = level_2s(atom_fock(mol, NS, neutral, relativistic=True)[0]) - E_v
polarised = atom_fock(mol, NS, ((2, 1.0), (2, 0.0)))
shift_up, shift_down = level_2s(polarised[0]) - E_v, level_2s(polarised[1]) - E_v
shift_pbe = level_2s(atom_fock(mol, NS, neutral, xc="pbe,pbe")[0]) - E_v
big = boron_basis(20, 2.0, 10, 2.2)
big_F = atom_fock(big, 20, neutral)[0, :20, :20]
big_S = big.intor("int1e_ovlp")[:20, :20]
shift_basis = eigh(big_F, big_S, eigvals_only=True)[1] - E_v
assert abs(shift_basis) * EV < 5e-3

print("Hydrogen test, cores 1s and 2s, valence 3s")
print(f"  exact 3s level: {energy_3s * EV:.3f} eV")
print("  lowest four levels of H+W:", np.round(hydrogen * EV, 3), "eV")
print("Boron atom, spherical LDA")
print(f"  1s level E_c: {E_c * EV:.3f} eV")
print(f"  2s level E_v: {E_v * EV:.3f} eV")
print(f"  2p level: {E_2p * EV:.3f} eV")
print(f"  gap E_v - E_c: {gap * EV:.3f} eV")
print(f"  next s level in this basis: {E_next * EV:.3f} eV")
print("  lowest three s levels of H+W:", np.round(lifted[:3] * EV, 3), "eV")
print("  lowest two, core sent to E_v+1 eV:", np.round(other[:2] * EV, 3), "eV")
print("  lowest two, core sent to E_v-1 eV:", np.round(below[:2] * EV, 3), "eV")
print(f"  kinetic T_cc: {T_cc * EV:.3f} eV")
print(f"  kinetic T_vv: {T_vv * EV:.3f} eV")
print(f"  kinetic T_cv: {T_cv * EV:.3f} eV")
print(f"  smoothest admixture, formula: {a_smooth:.4f}")
print(f"  smoothest admixture, search: {search.x:.4f}")
print(f"  node-free threshold a*: {a_star:.4f}")
print(f"  nodes of smoothest orbital: {node_count(a_smooth)}")
print(f"  last grid radius before the 2s node: {node_radius * NM:.4f} nm")
print(f"  first grid radius holding 99% of 1s: {r99 * NM:.4f} nm")
print(f"  2s charge beyond twice that radius, grid sum: {outer_v:.4f}")
print(f"  same for normalised smoothest orbital: {outer_phi:.4f}")
print("Energy balance: a, norm, then <T>, <V>, <W>, sum in eV")
for a, norm, kinetic, potential, repulsive in table:
    total = kinetic + potential + repulsive
    print(f"  {a:.4f} {norm:.4f} {kinetic * EV:.2f} {potential * EV:.2f} "
          f"{repulsive * EV:.2f} {total * EV:.2f}")
print("Wrong core orbital in W, level shifts from E_v")
print(f"  tilt sine {sine}:", np.round((split - E_v) * EV, 3), "eV")
for name, mixing, shifts in ion_results:
    print(f"  core of {name}: |<v|c'>| = {mixing:.6f}, shifts",
          np.round(shifts * EV, 4), "eV")
print("Neglected effects, shift of the 2s level")
print(f"  scalar relativity: {shift_rel * EV * 1000:.2f} meV")
print(f"  spin polarisation, up: {shift_up * EV:.3f} eV")
print(f"  spin polarisation, down: {shift_down * EV:.3f} eV")
print(f"  PBE instead of LDA: {shift_pbe * EV:.3f} eV")
print(f"  larger basis: {shift_basis * EV * 1000:.3f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
Hydrogen test, cores 1s and 2s, valence 3s
  exact 3s level: -1.512 eV
  lowest four levels of H+W: [-1.512 -1.512 -1.502 -0.85 ] eV
Boron atom, spherical LDA
  1s level E_c: -178.625 eV
  2s level E_v: -9.380 eV
  2p level: -3.717 eV
  gap E_v - E_c: 169.245 eV
  next s level in this basis: 0.579 eV
  lowest three s levels of H+W: [-9.38  -9.38   0.579] eV
  lowest two, core sent to E_v+1 eV: [-9.38 -8.38] eV
  lowest two, core sent to E_v-1 eV: [-10.38  -9.38] eV
  kinetic T_cc: 290.111 eV
  kinetic T_vv: 28.514 eV
  kinetic T_cv: -76.843 eV
  smoothest admixture, formula: 0.2720
  smoothest admixture, search: 0.2720
  node-free threshold a*: 0.2201
  nodes of smoothest orbital: 0
  last grid radius before the 2s node: 0.0245 nm
  first grid radius holding 99% of 1s: 0.0512 nm
  2s charge beyond twice that radius, grid sum: 0.4462
  same for normalised smoothest orbital: 0.4164
Energy balance: a, norm, then <T>, <V>, <W>, sum in eV
  0.0000 1.0000 28.51 -37.89 -0.00 -9.38
  0.2201 1.0485 8.34 -25.54 7.82 -9.38
  0.2720 1.0740 7.61 -28.65 11.66 -9.38
  1.0000 2.0000 82.47 -176.47 84.62 -9.38
Wrong core orbital in W, level shifts from E_v
  tilt sine 0.01: [-1.692  1.692] eV
  core of B+: |<v|c'>| = 0.000775, shifts [-0.1315  0.1307] eV
  core of B3+: |<v|c'>| = 0.007125, shifts [-1.2413  1.1668] eV
Neglected effects, shift of the 2s level
  scalar relativity: -3.74 meV
  spin polarisation, up: -0.428 eV
  spin polarisation, down: 0.710 eV
  PBE instead of LDA: -0.059 eV
  larger basis: 0.090 meV
ALL CHECKS PASSED
```
